# Ellipsometric Pseudodielectric Function and the Error from an Ignored Transparent Film: a program that tests the result

```python
# Result under test: ellipsometric pseudodielectric function and its film error.
#   <eps> = S*(1 + tan(phi)^2*((1-rho)/(1+rho))^2),  rho = r_p/r_s
#   <eps> - es = 2i*k*d*q*es*(es-eo)*(eo-1)/(eo*(es-1)) + O(d^2)
# es, eo: relative permittivities of substrate and film; d: film thickness (nm)
# k = 2*pi/wavelength (1/nm); phi: incidence angle; S = sin(phi)^2
# q = sqrt(es-S); time factor exp(-i*omega*t); ambient is vacuum.
# r_s is the ratio of electric, r_p the ratio of magnetic amplitudes.
import numpy as np
from scipy import constants as const


def wave(pol, ex, ez, S):
    """Normal wavenumber / k and field ratio of a forward wave.
    ex: in-plane permittivity, ez: permittivity along the normal."""
    ex, ez = complex(ex), complex(ez)
    if pol == "s":
        q = np.sqrt(ex - S)
        return q, q
    q = np.sqrt(ex * (1 - S / ez))
    return q, q / ex


def reflection(pol, films, es, phi, k):
    """Solve continuity of both tangential fields at every interface.
    films: list of (ex, ez, thickness), from the top down."""
    S, C = np.sin(phi)**2, np.cos(phi)
    n = len(films)
    M = np.zeros((2*n + 2, 2*n + 2), complex)
    rhs = np.zeros(2*n + 2, complex)
    M[0:2, 0] = [1, -C]
    rhs[0:2] = [-1, -C]
    for j, (ex, ez, d) in enumerate(films):
        q, eta = wave(pol, ex, ez, S)
        p = np.exp(1j * k * q * d)
        top, bottom = 2*j, 2*j + 2
        M[top:top+2, 2*j+1] = [-1, -eta]
        M[top:top+2, 2*j+2] = [-p, eta*p]
        M[bottom:bottom+2, 2*j+1] = [p, eta*p]
        M[bottom:bottom+2, 2*j+2] = [1, -eta]
    eta = wave(pol, es, es, S)[1]
    M[2*n:2*n+2, 2*n+1] = [-1, -eta]
    return np.linalg.solve(M, rhs)[0]


def ratio(films, es, phi, k):
    return (reflection("p", films, es, phi, k)
            / reflection("s", films, es, phi, k))


def invert(rho, phi):
    x = (1 - rho) / (1 + rho)
    return np.sin(phi)**2 * (1 + np.tan(phi)**2 * x**2)


def apparent(es, eo, d, phi, k):
    return invert(ratio([(eo, eo, d)], es, phi, k), phi)


def slope(es, eo, phi, k):
    """Derived first-order error per unit film thickness."""
    q = np.sqrt(complex(es) - np.sin(phi)**2)
    return 2j*k*q*es*(es - eo)*(eo - 1)/(eo*(es - 1))


def close(a, b, tol):
    return abs(a - b) <= tol * max(abs(a), abs(b))


def show(z, digits=4):
    return f"{z.real:.{digits}f}{z.imag:+.{digits}f}i"


energy = 2.0
wavelength = const.h * const.c / (energy * const.e) * 1e9
k = 2 * np.pi / wavelength
deg = np.pi / 180
phi = 70 * deg
gold, organic, d_film = -10 + 1j, 2.25, 1.0

# Bare surface: inversion recovers the permittivity at every angle.
for es in (gold, 12.0, 2.25, 3 + 5j, 0.5 + 0.2j):
    for angle in (35, 55, 70, 82):
        a = angle * deg
        assert close(invert(ratio([], es, a, k), a), es, 1e-9)
assert abs(ratio([], gold, 1e-3, k) + 1) < 1e-4

# First-order changes, from central differences of the full field solution.
h = 1e-3
cases = ((gold, 2.25), (12.0, 2.25), (2.25, 4.0), (3 + 5j, 1.8))
for es, eo in cases:
    dQ_values = []
    for angle in (50, 65, 75):
        a = angle * deg
        S, C = np.sin(a)**2, np.cos(a)
        numeric = (apparent(es, eo, h, a, k)
                   - apparent(es, eo, -h, a, k)) / (2*h)
        assert close(numeric, slope(es, eo, a, k), 1e-5)
        dQ_values.append(numeric / (2*np.sqrt(complex(es) - S)))
        surface = {}
        for pol in "sp":
            r = [reflection(pol, [(eo, eo, t)], es, a, k) for t in (h, -h)]
            v = [C*(1 - x)/(1 + x) for x in r]
            surface[pol] = (v[0] - v[1]) / (2*h)
        dY = -1j*k*(eo - es)
        dZ = -1j*k*(1 - S/eo - eo*(es - S)/es**2)
        assert close(surface["s"], dY, 1e-5)
        assert close(surface["p"], dZ, 1e-5)
    assert close(dQ_values[0], dQ_values[2], 1e-5)

# General surface-ratio form of the pseudodielectric function, thick film.
S, C = np.sin(phi)**2, np.cos(phi)
rs, rp = [reflection(p, [(2.25, 2.25, 20.0)], gold, phi, k) for p in "sp"]
Y, Z = C*(1 - rs)/(1 + rs), C*(1 - rp)/(1 + rp)
Q = S*(Y - Z)/(Y*Z - C**2)
assert close(S + Q**2, apparent(gold, 2.25, 20.0, phi, k), 1e-9)


def linear_residual(es, eo, d):
    return apparent(es, eo, d, phi, k) - es - slope(es, eo, phi, k)*d


def corrected(es, eo, d):
    seen = apparent(es, eo, d, phi, k)
    return seen - slope(seen, eo, phi, k)*d


# What remains after the linear error must fall as thickness squared.
res_ratio = abs(linear_residual(gold, organic, 0.1)
                / linear_residual(gold, organic, 0.05))
cor_ratio = abs((corrected(gold, organic, 0.1) - gold)
                / (corrected(gold, organic, 0.05) - gold))
assert abs(res_ratio - 4) < 0.15 and abs(cor_ratio - 4) < 0.15

# Signs for transparent substrates, and the invisible matched film.
for es, eo, sign in ((12.0, 2.25, 1), (2.25, 4.0, -1)):
    g = (apparent(es, eo, h, phi, k) - apparent(es, eo, -h, phi, k))/(2*h)
    assert sign*g.imag > 0 and abs(g.real) < 1e-5*abs(g.imag)
assert close(apparent(12.0, 12.0, 5.0, phi, k), 12.0, 1e-9)


# Limiting law for large substrate permittivity.
def large_eps_slope(es, eo):
    return 2j*k*complex(es)**1.5*(eo - 1)/eo


big = -1000 + 10j
g = (apparent(big, 2.25, h, phi, k) - apparent(big, 2.25, -h, phi, k))/(2*h)
assert close(g, large_eps_slope(big, 2.25), 0.01)
assert g.real > 0

# Worked example.
rho_bare = ratio([], gold, phi, k)
rho_film = ratio([(organic, organic, d_film)], gold, phi, k)
seen = invert(rho_film, phi)
error = seen - gold
rate = slope(gold, organic, phi, k)
d_one = 0.01*abs(gold)/abs(rate)
exact_one = abs(apparent(gold, organic, d_one, phi, k) - gold)/abs(gold)
assert abs(exact_one - 0.01) < 0.0005

print(f"photon energy: {energy:.2f} eV; wavelength: {wavelength:.2f} nm")
print(f"k: {k:.6f} 1/nm; incidence angle: {phi/deg:.1f} deg")
print(f"gold permittivity (rough input): {show(gold, 2)}")
print(f"film permittivity (rough input): {organic:.2f}")
print(f"film thickness: {d_film:.2f} nm")
print("q of gold:", show(np.sqrt(gold - S)))
for name, rho in (("bare", rho_bare), ("with film", rho_film)):
    psi, delta = np.arctan(abs(rho))/deg, -np.angle(rho)/deg
    print(f"{name}: rho = {show(rho, 5)}")
    print(f"{name}: Psi = {psi:.3f} deg, Delta = {delta:.3f} deg")
print("pseudodielectric function, bare:", show(invert(rho_bare, phi)))
print("pseudodielectric function, with film:", show(seen))
print("linear error per nm of film:", show(rate), "1/nm")
print("large-permittivity estimate:",
      show(large_eps_slope(gold, organic)), "1/nm")
print(f"relative error |shift|/|eps|: {100*abs(error)/abs(gold):.2f} %")
print(f"error of real part: {100*error.real/abs(gold.real):.2f} % of |Re|")
print(f"error of imaginary part: {100*error.imag/gold.imag:.2f} % of Im")
for d in (0.5, 1.0, 2.0, 5.0):
    full = apparent(gold, organic, d, phi, k) - gold
    print(f"d = {d:.1f} nm: exact error {show(full)}, linear {show(rate*d)}")
print(f"thickness for 1 % error (linear): {d_one:.3f} nm")
print(f"exact error at that thickness: {100*exact_one:.3f} %")
print(f"residual ratio, 0.10 to 0.05 nm: {res_ratio:.3f}")
fixed = corrected(gold, organic, d_film)
print("after one-step correction:", show(fixed))
print(f"remaining |error|: {abs(fixed - gold):.4f}")

# Dependence on angle against the effect of a small angle error.
by_angle = {a: apparent(gold, organic, d_film, a*deg, k)
            for a in (65, 70, 75)}
for a, value in by_angle.items():
    print(f"with film at {a} deg: {show(value, 5)}")
spread = abs(by_angle[75] - by_angle[65])
angle_shift = invert(rho_bare, phi + 0.05*deg) - gold
assert spread < 0.05*abs(error) and spread < abs(angle_shift)
print(f"spread between 65 and 75 deg: {spread:.5f}")

# Transparent substrate with round parameters.
clear = apparent(12.0, organic, d_film, phi, k)
print("transparent substrate, eps = 12, same film:", show(clear))
print("its linear error:", show(slope(12.0, organic, phi, k)*d_film))

# Effects left out of the model, for the same gold sample.
b = gold + 1
root = np.sqrt(b**2 + 32*gold)
mix = max(((b + root)/8, (b - root)/8), key=lambda z: z.imag)
balance = (gold - mix)/(gold + 2*mix) + (1 - mix)/(1 + 2*mix)
assert abs(balance) < 1e-10
rough = apparent(gold, mix, 1.0, phi, k) - gold
aniso = invert(ratio([(2.20, 2.35, d_film)], gold, phi, k), phi) - seen
lossy = apparent(gold, organic + 0.05j, d_film, phi, k) - seen
thin = invert(ratio([(gold, gold, 150.0)], 2.25, phi, k), phi) - gold
other = -12 + 1j
other_error = apparent(other, organic, d_film, phi, k) - other
print("half-void Bruggeman permittivity:", show(mix))
print("shift, 1 nm roughness without film:", show(rough))
print("shift, film in-plane 2.20, normal 2.35:", show(aniso, 5))
print("shift, film Im eps = 0.05:", show(lossy, 5))
print("shift, angle error 0.05 deg, bare:", show(angle_shift, 5))
print("shift, 150 nm gold on glass (eps 2.25), bare:", show(thin, 6))
print("film error if gold were -12+1i:", show(other_error))
print("tests ok")
```

Running it gives:

```
photon energy: 2.00 eV; wavelength: 619.92 nm
k: 0.010135 1/nm; incidence angle: 70.0 deg
gold permittivity (rough input): -10.00+1.00i
film permittivity (rough input): 2.25
film thickness: 1.00 nm
q of gold: 0.1514+3.3024i
bare: rho = -0.23200-0.92795i
bare: Psi = 43.727 deg, Delta = 104.037 deg
with film: rho = -0.21509-0.93262i
with film: Psi = 43.744 deg, Delta = 102.987 deg
pseudodielectric function, bare: -10.0000+1.0000i
pseudodielectric function, with film: -9.5996+0.9455i
linear error per nm of film: 0.4125-0.0566i 1/nm
large-permittivity estimate: 0.3548-0.0534i 1/nm
relative error |shift|/|eps|: 4.02 %
error of real part: 4.00 % of |Re|
error of imaginary part: -5.45 % of Im
d = 0.5 nm: exact error 0.2032-0.0277i, linear 0.2062-0.0283i
d = 1.0 nm: exact error 0.4004-0.0545i, linear 0.4125-0.0566i
d = 2.0 nm: exact error 0.7779-0.1050i, linear 0.8250-0.1131i
d = 5.0 nm: exact error 1.7881-0.2362i, linear 2.0624-0.2828i
thickness for 1 % error (linear): 0.241 nm
exact error at that thickness: 0.993 %
residual ratio, 0.10 to 0.05 nm: 3.995
after one-step correction: -9.9897+0.9981i
remaining |error|: 0.0104
with film at 65 deg: -9.60071+0.94559i
with film at 70 deg: -9.59958+0.94554i
with film at 75 deg: -9.59867+0.94550i
spread between 65 and 75 deg: 0.00204
transparent substrate, eps = 12, same film: 11.9892+0.3991i
its linear error: 0.0000+0.3994i
half-void Bruggeman permittivity: -1.0685+2.0623i
shift, 1 nm roughness without film: 0.6132+0.2278i
shift, film in-plane 2.20, normal 2.35: 0.00786-0.00150i
shift, film Im eps = 0.05: 0.00115+0.00853i
shift, angle error 0.05 deg, bare: -0.06571+0.00609i
shift, 150 nm gold on glass (eps 2.25), bare: -0.000028+0.001518i
film error if gold were -12+1i: 0.5139-0.0589i
tests ok
```
